# The two ²D terms of d³ and the diagonal sum rule: verification in Python

```python
# Result under test: the two 2D terms of d^3 (Coulomb repulsion, one radial function) have
#   E+- = 3A+5B+5C +- sqrt(193B^2+8BC+4C^2); the diagonal sum rule gives only E+ + E-.
# A,B,C Racah parameters: A=F0-49F4/441, B=F2/49-5F4/441, C=35F4/441 (Fk Slater integrals).
# Spin orbitals 0..4: m=2..-2 spin up; 5..9: m=2..-2 spin down.
# A sorted tuple (i,j,k) is the determinant a+_i a+_j a+_k|0>. ck: angular coefficients c^k(m,m').
# phi1, phi3: seniority 1 and 3 states 2D(ML=2, MS=1/2). P+ = sum_m (-1)^m d+(m up) d+(-m down).
import itertools, math
import numpy as np, sympy as sp
from sympy.physics.wigner import wigner_3j
from scipy.special import lpmv, gammainc, gamma
from scipy.integrate import quad
from scipy.linalg import null_space
from scipy import constants
from pyscf import gto, fci

A, B, C = sp.symbols('A B C', real=True)
Fk = {0: A + 7*C/5, 2: 49*B + 7*C, 4: 441*C/35}
ms = [2, 1, 0, -1, -2]
mval = lambda i: 2 - i % 5
spin = lambda i: 1 if i < 5 else -1
orb = lambda m, s: 2 - m + (0 if s > 0 else 5)
zero = lambda M: all(sp.simplify(sp.expand(x)) == 0 for x in M)
r6, r21 = sp.sqrt(6), sp.sqrt(21)

ck = {(k, m, n): (-1)**abs(m)*5*wigner_3j(2, k, 2, 0, 0, 0)*wigner_3j(2, k, 2, -m, m-n, n)
      for k in Fk for m in ms for n in ms}
xg, wg = np.polynomial.legendre.leggauss(20)
def theta(l, m):  # polar part of Y_lm, Condon-Shortley phase
    a = abs(m)
    if a > l:
        return 0*xg
    t = math.sqrt((2*l+1)/(4*math.pi)*math.factorial(l-a)/math.factorial(l+a))*lpmv(a, l, xg)
    return t if m >= 0 else (-1)**a*t
for (k, m, n), v in ck.items():
    q = math.sqrt(4*math.pi/(2*k+1))*2*math.pi*np.sum(wg*theta(2, m)*theta(k, m-n)*theta(2, n))
    assert abs(q - float(v)) < 1e-12
pairs = [(2, 2), (2, 1), (2, 0), (2, -1), (2, -2), (1, 1), (1, 0), (1, -1), (0, 0)]
print("pairs (m,m'):", pairs)
print("7 c^2 :", [7*ck[(2,)+p] for p in pairs])
print("21 c^4:", [21*ck[(4,)+p] for p in pairs])

def coulomb(p, q, r, s):
    if spin(p) != spin(r) or spin(q) != spin(s) or mval(p)+mval(q) != mval(r)+mval(s):
        return sp.Integer(0)
    return sum(ck[k, mval(p), mval(r)]*ck[k, mval(s), mval(q)]*Fk[k] for k in Fk)
W = {}
for r, s in itertools.combinations(range(10), 2):
    W[r, s] = []
    for p, q in itertools.combinations(range(10), 2):
        v = sp.expand(coulomb(p, q, r, s) - coulomb(p, q, s, r))
        if v != 0:
            W[r, s].append((p, q, v, np.array([float(v.coeff(x)) for x in (A, B, C)])))

def act(ops, det):  # ops applied in list order; entries (create?, index)
    sign = 1
    for create, i in ops:
        if (i in det) == create:
            return 0, None
        sign *= (-1)**sum(j < i for j in det)
        det = tuple(sorted(det + (i,))) if create else tuple(j for j in det if j != i)
    return sign, det
def block(ML, S2, n=3):
    return [d for d in itertools.combinations(range(10), n)
            if sum(map(mval, d)) == ML and sum(map(spin, d)) == S2]
def h_terms(det):
    for r, s in itertools.combinations(det, 2):
        for p, q, v, f in W[r, s]:
            sg, out = act([(False, r), (False, s), (True, q), (True, p)], det)
            if sg:
                yield out, sg, v, f
def hmat(dets):
    H = sp.zeros(len(dets), len(dets))
    for j, d in enumerate(dets):
        for out, sg, v, f in h_terms(d):
            H[dets.index(out), j] += sg*v
    return H.applyfunc(sp.expand)
def opmat(terms, bras, kets):
    M = sp.zeros(len(bras), len(kets))
    for j, d in enumerate(kets):
        for c, ops in terms:
            sg, out = act(ops, d)
            if sg:
                M[bras.index(out), j] += sg*c
    return M

# diagonal sum rule
dim = lambda L, S2: len(block(L, S2))
def trace(L, S2):
    return sp.expand(sum(sg*v for d in block(L, S2) for out, sg, v, f in h_terms(d) if out == d))
peel = lambda X, L, S2: X(L, S2) - X(L+1, S2) - X(L, S2+2) + X(L+1, S2+2)
terms = {}
for S2 in (3, 1):
    for L in range(6, -1, -1):
        n = peel(dim, L, S2)
        if n:
            terms[L, S2] = (n, sp.expand(peel(trace, L, S2)))
            print(f"sum rule {S2+1}{'SPDFGHI'[L]}: count {n}, summed energy {terms[L, S2][1]}")
assert terms[2, 1][0] == 2 and all(n == 1 for key, (n, e) in terms.items() if key != (2, 1))
assert sp.expand(terms[2, 1][1] - (6*A+10*B+10*C)) == 0

D, E = block(2, 1), block(3, 1)
H2, H3 = hmat(D), hmat(E)
assert zero(H2 - H2.T)
print("diag ML=2 minus 3A:", [H2[i, i]-3*A for i in range(6)])
print("diag ML=3 minus 3A:", [H3[i, i]-3*A for i in range(4)])
print("trace ML=2:", H2.trace(), "; trace ML=3:", H3.trace())
print("row D5 of H:", list(H2[4, :]))
assert zero(H2[4, :] - sp.Matrix([[-2*r6*B, r6*B, -3*r6*B, 0, 3*A+4*B+3*C, -r6*B]]))

Lp = opmat([(sp.sqrt(6-m*(m+1)), [(False, orb(m, s)), (True, orb(m+1, s))])
            for m in ms[1:] for s in (1, -1)], E, D)
Sp = opmat([(1, [(False, orb(m, -1)), (True, orb(m, 1))]) for m in ms], block(2, 3), D)
Pd = opmat([((-1)**abs(m), [(True, orb(-m, -1)), (True, orb(m, 1))]) for m in ms], D, [(0,)])
for i in range(4):
    print(f"L+ matrix row E{i+1}:", list(Lp[i, :]))
phi1 = sp.Matrix([-1, 1, -1, 1, 0, 0])/2
phi3 = sp.Matrix([3, -3, -1, 5, 2*r6, -4])/sp.sqrt(84)
U = phi1.row_join(phi3)
assert np.linalg.matrix_rank(np.array(Lp, dtype=float)) == 4
assert zero(H3*Lp - Lp*H2)
assert zero(Lp*U) and zero(Sp*U) and zero(U.T*U - sp.eye(2))
assert zero(Pd - 2*phi1) and zero(Pd.T*phi3)
h = (U.T*H2*U).applyfunc(lambda x: sp.simplify(sp.expand(x)))
assert zero(H2*U - U*h)
assert zero(h - sp.Matrix([[3*A+7*B+7*C, 3*r21*B], [3*r21*B, 3*A+3*B+3*C]]))
print("(H phi1)_D5:", sp.simplify((H2*phi1)[4]))
print("sqrt(84)(H phi3)_D5:", sp.expand(sp.sqrt(84)*(H2*phi3)[4]))
print("H11:", h[0, 0], "; H33:", h[1, 1], "; H13:", h[0, 1])
mean, R2 = 3*A+5*B+5*C, 193*B**2+8*B*C+4*C**2
R2calc = sp.expand(h.trace()**2/4 - h.det())
assert sp.expand(R2calc - R2) == 0
assert sp.expand((H2*H2).trace() - (H3*H3).trace() - 2*mean**2 - 2*R2) == 0
disc = sp.discriminant(R2calc.subs(C, 1), B)
MB, MC = h.diff(B), h.diff(C)
comm = (MB*MC - MC*MB).applyfunc(sp.simplify)
assert disc != 0 and not zero(comm)
print("R^2:", R2calc, "; discriminant in B at C=1:", disc, "; [MB,MC]_13:", comm[0, 1])

def pair(a, b, c):
    r = math.sqrt(193*b*b + 8*b*c + 4*c*c)
    return 3*a+5*b+5*c-r, 3*a+5*b+5*c+r
def formula_levels(a, b, c):  # (name, 2L+1, 2S+1, energy)
    lo, hi = pair(a, b, c)
    return [("4F", 7, 4, 3*a-15*b), ("4P", 3, 4, 3*a), ("2G", 9, 2, 3*a-11*b+3*c),
            ("2H", 11, 2, 3*a-6*b+3*c), ("2P", 3, 2, 3*a-6*b+3*c), ("2F", 7, 2, 3*a+9*b+3*c),
            ("2D-", 5, 2, lo), ("2D+", 5, 2, hi)]

# all 120 states, random parameters
alld = list(itertools.combinations(range(10), 3))
idx = {d: i for i, d in enumerate(alld)}
M = np.zeros((120, 120, 3))
for j, d in enumerate(alld):
    for out, sg, v, f in h_terms(d):
        M[idx[out], j] += sg*f
rng = np.random.default_rng(3)
for _ in range(5):
    a, b, c = rng.uniform(0.2, 5, 3)
    ev = np.linalg.eigvalsh(M @ np.array([a, b, c]))
    ref = np.sort([e for _, gl, gs, e in formula_levels(a, b, c) for _ in range(gl*gs)])
    assert np.allclose(ev, ref, atol=1e-10, rtol=0)
    for (L, S2), (n, e) in terms.items():
        if n == 1:
            val = float(e.subs({A: a, B: b, C: c}))
            assert np.sum(abs(ev - val) < 1e-9) >= (2*L+1)*(S2+1)

# worked example with round model parameters
K = null_space(np.array(Lp, dtype=float))
H2n = lambda a, b, c: np.array(H2.subs({A: a, B: b, C: c}), dtype=float)
num_pair = lambda a, b, c: np.linalg.eigvalsh(K.T @ H2n(a, b, c) @ K)
a, b, c = 0.0, 1000.0, 4000.0
print(f"model: A = {a:.0f} cm^-1, B = {b:.0f} cm^-1, C = {c:.0f} cm^-1")
hn = np.array(h.subs({A: a, B: b, C: c}), dtype=float)
print(f"H11 = {hn[0,0]:.1f}, H33 = {hn[1,1]:.1f}, H13 = {hn[0,1]:.1f} cm^-1")
lo, hi = num_pair(a, b, c)
assert np.allclose([lo, hi], pair(a, b, c), atol=1e-8)
R = (hi - lo)/2
print(f"E- = {lo:.1f}, E+ = {hi:.1f}, mean = {(lo+hi)/2:.1f}, R = {R:.1f} cm^-1")
ev, vec = np.linalg.eigh(H2n(a, b, c))
e4F = ev[0]
assert abs(e4F - (3*a - 15*b)) < 1e-8
print(f"E(4F) = {e4F:.1f} cm^-1; sum-rule mean of 2D above 4F = {(lo+hi)/2-e4F:.1f} cm^-1")
for name, gl, gs, e in formula_levels(a, b, c)[1:]:
    print(f"{name} above 4F: {e-e4F:.1f} cm^-1")
to_eV = constants.h*constants.c*100/constants.e
print(f"2D- above 4F: {(lo-e4F)*to_eV:.4f} eV; 2D+ above 4F: {(hi-e4F)*to_eV:.4f} eV")
p1 = np.array(phi1, dtype=float).ravel()
w_hi = (p1 @ vec[:, np.argmin(abs(ev-hi))])**2
w_lo = (p1 @ vec[:, np.argmin(abs(ev-lo))])**2
assert abs(w_hi - 0.5*(1+(2*b+2*c)/R)) < 1e-10 and abs(w_hi + w_lo - 1) < 1e-10
print(f"seniority-1 weight: upper {w_hi:.4f}, lower {w_lo:.4f} (dimensionless)")
pB, pC = num_pair(0, b, 0), num_pair(0, 0, c)
assert np.allclose(pC, [3*c, 7*c]) and np.allclose(pB, [(5-193**0.5)*b, (5+193**0.5)*b])
assert abs(pB.sum() + pC.sum() - lo - hi) < 1e-8 and abs(pB[0] + pC[0] - lo) > 0.1*b
print(f"C=0 limit: {pB[0]:.1f}, {pB[1]:.1f} cm^-1; B=0 limit: {pC[0]:.1f}, {pC[1]:.1f} cm^-1")
print(f"E-(B,0)+E-(0,C) = {pB[0]+pC[0]:.1f} cm^-1, against E-(B,C) = {lo:.1f} cm^-1")

# independent road: full CI over one real d Gaussian shell, R(r) ~ r^2 exp(-alpha r^2)
alpha = 1.0
mol = gto.M(atom='H 0 0 0', basis={'H': [[2, [alpha, 1.0]]]}, spin=1, verbose=0)
assert np.allclose(mol.intor('int1e_ovlp'), np.eye(5), atol=1e-12)
eri = mol.intor('int2e')
h2 = fci.direct_spin1.absorb_h1e(np.zeros((5, 5)), eri, 5, (2, 1), 0.5)
Hci = np.array([np.asarray(fci.direct_spin1.contract_2e(h2, u.reshape(10, 5).copy(), 5, (2, 1))).ravel()
                for u in np.eye(50)])
eci = np.linalg.eigvalsh((Hci + Hci.T)/2)
N2 = 2*(2*alpha)**3.5/gamma(3.5)
def slater(k):
    g = (7 + k)/2
    inner = lambda r: 0.5*(2*alpha)**(-g)*gamma(g)*gammainc(g, 2*alpha*r*r)
    return 2*N2**2*quad(lambda r: r**(5-k)*math.exp(-2*alpha*r*r)*inner(r), 0, 10,
                        epsabs=1e-14, epsrel=1e-13, limit=200)[0]
F0, F2, F4 = slater(0), slater(2), slater(4)
a, b, c = F0 - F4/9, F2/49 - 5*F4/441, 35*F4/441
ref = np.sort([e for _, gl, gs, e in formula_levels(a, b, c) for _ in range(gl)])
assert np.allclose(eci, ref, atol=1e-9, rtol=0)
lo, hi = pair(a, b, c)
clo, chi = eci[abs(eci-lo) < 1e-7], eci[abs(eci-hi) < 1e-7]
assert len(clo) == 5 and len(chi) == 5
print(f"Gaussian d shell: alpha = {alpha:.1f} bohr^-2")
print(f"F0 = {F0:.6f}, F2 = {F2:.6f}, F4 = {F4:.6f} hartree")
print(f"A = {a:.6f}, B = {b:.6f}, C = {c:.6f} hartree; C/B = {c/b:.4f}")
print(f"formula: E- = {lo:.8f}, E+ = {hi:.8f} hartree")
print(f"full CI: E- = {clo.mean():.8f}, E+ = {chi.mean():.8f} hartree")
print("verified")
```

Printed output:

```
pairs (m,m'): [(2, 2), (2, 1), (2, 0), (2, -1), (2, -2), (1, 1), (1, 0), (1, -1), (0, 0)]
7 c^2 : [-2, sqrt(6), -2, 0, 0, 1, 1, -sqrt(6), 2]
21 c^4: [1, -sqrt(5), sqrt(15), -sqrt(35), sqrt(70), -4, sqrt(30), -2*sqrt(10), 6]
sum rule 4F: count 1, summed energy 3*A - 15*B
sum rule 4P: count 1, summed energy 3*A
sum rule 2H: count 1, summed energy 3*A - 6*B + 3*C
sum rule 2G: count 1, summed energy 3*A - 11*B + 3*C
sum rule 2F: count 1, summed energy 3*A + 9*B + 3*C
sum rule 2D: count 2, summed energy 6*A + 10*B + 10*C
sum rule 2P: count 1, summed energy 3*A - 6*B + 3*C
diag ML=2 minus 3A: [-9*B + 3*C, -8*B + 4*C, -3*B + 3*C, 12*B + 4*C, 4*B + 3*C, -9*B + 2*C]
diag ML=3 minus 3A: [-10*B + 2*C, -8*B + 2*C, 3*C, -5*B + 2*C]
trace ML=2: 18*A - 13*B + 19*C ; trace ML=3: 12*A - 23*B + 9*C
row D5 of H: [-2*sqrt(6)*B, sqrt(6)*B, -3*sqrt(6)*B, 0, 3*A + 4*B + 3*C, -sqrt(6)*B]
L+ matrix row E1: [sqrt(6), sqrt(6), 0, 0, 0, 0]
L+ matrix row E2: [0, sqrt(6), sqrt(6), 0, 2, 0]
L+ matrix row E3: [0, 0, 2, 2, 0, 2]
L+ matrix row E4: [0, 0, 0, 0, 2, sqrt(6)]
(H phi1)_D5: 3*sqrt(6)*B
sqrt(84)(H phi3)_D5: 6*sqrt(6)*A + 6*sqrt(6)*B + 6*sqrt(6)*C
H11: 3*A + 7*B + 7*C ; H33: 3*A + 3*B + 3*C ; H13: 3*sqrt(21)*B
R^2: 193*B**2 + 8*B*C + 4*C**2 ; discriminant in B at C=1: -3024 ; [MB,MC]_13: -12*sqrt(21)
model: A = 0 cm^-1, B = 1000 cm^-1, C = 4000 cm^-1
H11 = 35000.0, H33 = 15000.0, H13 = 13747.7 cm^-1
E- = 8000.0, E+ = 42000.0, mean = 25000.0, R = 17000.0 cm^-1
E(4F) = -15000.0 cm^-1; sum-rule mean of 2D above 4F = 40000.0 cm^-1
4P above 4F: 15000.0 cm^-1
2G above 4F: 16000.0 cm^-1
2H above 4F: 21000.0 cm^-1
2P above 4F: 21000.0 cm^-1
2F above 4F: 36000.0 cm^-1
2D- above 4F: 23000.0 cm^-1
2D+ above 4F: 57000.0 cm^-1
2D- above 4F: 2.8516 eV; 2D+ above 4F: 7.0671 eV
seniority-1 weight: upper 0.7941, lower 0.2059 (dimensionless)
C=0 limit: -8892.4, 18892.4 cm^-1; B=0 limit: 12000.0, 28000.0 cm^-1
E-(B,0)+E-(0,C) = 3107.6 cm^-1, against E-(B,C) = 8000.0 cm^-1
Gaussian d shell: alpha = 1.0 bohr^-2
F0 = 0.709939, F2 = 0.427844, F4 = 0.296200 hartree
A = 0.677028, B = 0.005373, C = 0.023508 hartree; C/B = 4.3750
formula: E- = 2.08171600, E+ = 2.26926034 hartree
full CI: E- = 2.08171600, E+ = 2.26926034 hartree
verified
```
